# Lindblad Electron-Phonon Scattering and Spin Relaxation in a Rashba Band: a numerical check

```python
"""Lindblad electron-phonon scattering for the one-particle density matrix.

Result under test: jump operators A = sqrt(2 pi n) g sqrt(Gaussian) give a
positive low-density evolution, whose spin relaxation in a Rashba band is
  Dyakonov-Perel: 1/T_z = <Omega^2/Gamma>, 1/T_x = half of that,
  Elliott-Yafet : 1/T_x = lambda^2 <sum W k^2 k'^2>.
Symbols: Omega = 2 alpha k Rashba splitting, Gamma momentum out-rate, W rate
k -> k', lambda spin-mixing strength of the vertex 1 + i lambda (k' x k)_z
sigma_z, B band curvature (energy = B k^2), smear = width of the Gaussian.
Energies and rates in eV (hbar = 1), lengths in angstrom.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm

rng = np.random.default_rng(7)
HBAR_PS = const.hbar / const.e * 1e12            # eV ps
KT = const.k * 300.0 / const.e                   # eV
BETA = 1 / KT
FREE = const.hbar**2 / (2 * const.m_e) / const.e * 1e20   # eV A^2
PAULI = [np.eye(2, dtype=complex), np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]), np.diag([1.0 + 0j, -1.0])]


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


# ---------- remote-band model: spin mixing, curvature, Berry curvature -----
P_REMOTE, E_REMOTE, SO_REMOTE = 6.0, 1.2, 0.6    # eV A, eV, eV
near, far = E_REMOTE - SO_REMOTE, E_REMOTE + SO_REMOTE
LAM = P_REMOTE**2 / 2 * (1 / far**2 - 1 / near**2)
B = FREE + P_REMOTE**2 / 2 * (1 / far + 1 / near)


def conduction(kx, ky, spin):
    """Top state of the (s, p+, p-) Hamiltonian, s component real."""
    h = np.zeros((3, 3), complex)
    h[1, 0] = P_REMOTE * (kx - 1j * ky) / np.sqrt(2)
    h[2, 0] = P_REMOTE * (kx + 1j * ky) / np.sqrt(2)
    h[0, 1:] = h[1:, 0].conj()
    h[1, 1] = -(E_REMOTE - spin * SO_REMOTE)
    h[2, 2] = -(E_REMOTE + spin * SO_REMOTE)
    h += FREE * (kx**2 + ky**2) * np.eye(3)
    e, v = np.linalg.eigh(h)
    u = v[:, -1]
    return e[-1], u * np.exp(-1j * np.angle(u[0]))


berry = {}
for spin in (1, -1):
    d = 0.003
    e_k, u_k = conduction(d, 0, spin)
    _, u_final = conduction(0.3 * d, -d, spin)
    cross = 0.3 * d * 0 - (-d) * d               # (k' x k)_z
    assert close(np.vdot(u_final, u_k).imag, spin * LAM * cross, 0.01)
    assert close(e_k, B * d**2, 0.01)
    c = 0.002
    corners = [conduction(x, y, spin)[1]
               for x, y in ((-c, -c), (c, -c), (c, c), (-c, c))]
    loop = np.prod([np.vdot(corners[i], corners[(i + 1) % 4])
                    for i in range(4)])
    berry[spin] = -np.angle(loop) / (4 * c * c)
    assert close(berry[spin], -2 * LAM * spin, 0.01)

# ---------- Gaussian window: exact evolution against the jump operator -----
SMEAR = 0.004
detuning = np.array([0.006, 0.001])              # two initial levels
start = np.array([1.0, -0.8]) / np.hypot(1.0, 0.8)
g_test = 2e-5


def window_rhs(t, c):
    v = g_test * np.exp(-(SMEAR * t)**2) * np.exp(1j * detuning * t)
    return np.concatenate((-1j * v.conj() * c[2], [-1j * np.dot(v, c[:2])]))


sol = solve_ivp(window_rhs, (-6 / SMEAR, 6 / SMEAR),
                np.append(start, 0).astype(complex), rtol=1e-9, atol=1e-12,
                max_step=0.1 / SMEAR)
rate_exact = abs(sol.y[2, -1])**2 / (np.sqrt(np.pi / 2) / SMEAR)
gauss = np.exp(-detuning**2 / (2 * SMEAR**2)) / (SMEAR * np.sqrt(2 * np.pi))
rate_lindblad = 2 * np.pi * g_test**2 * np.dot(np.sqrt(gauss), start)**2
rate_onesided = 2 * np.pi * g_test**2 * start.sum() * np.dot(gauss, start)
assert close(rate_exact, rate_lindblad, 2e-3)
assert rate_onesided < 0                         # negative population


# ---------- closure by Wick's theorem, tested in Fock space ---------------
def nonlinear_rate(rho, jumps):
    one, out = np.eye(len(rho)), np.zeros_like(rho)
    for a in jumps:
        ad = a.conj().T
        half = (one - rho) @ a @ rho @ ad - ad @ (one - rho) @ a @ rho
        out = out + 0.5 * (half + half.conj().T)
    return out


def linear_rate(rho, jumps):
    out = np.zeros_like(rho)
    for a in jumps:
        q = a.conj().T @ a
        out = out + a @ rho @ a.conj().T - 0.5 * (q @ rho + rho @ q)
    return out


def random_matrix(n):
    return rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))


annihilate = []
for site in range(4):
    op = np.eye(1)
    for j in range(4):
        factor = (np.diag([1.0, -1.0]) if j < site else
                  np.array([[0.0, 1.0], [0, 0]]) if j == site else np.eye(2))
        op = np.kron(op, factor)
    annihilate.append(op)


def second_quantized(m):
    return sum(m[i, j] * annihilate[i].T @ annihilate[j]
               for i in range(4) for j in range(4))


h_one = np.zeros((4, 4), complex)                # block diagonal in k
jump = np.zeros((4, 4), complex)                 # every jump changes k
for b in (0, 2):
    m = random_matrix(2)
    h_one[b:b + 2, b:b + 2] = m + m.conj().T
    jump[b:b + 2, 2 - b:4 - b] = random_matrix(2)
many = expm(-second_quantized(h_one))
many /= np.trace(many)
rho_one = np.linalg.inv(np.eye(4) + expm(h_one))
big = second_quantized(jump)
d_many = linear_rate(many, [big])
d_fock = np.array([[np.trace(annihilate[b].T @ annihilate[a] @ d_many)
                    for b in range(4)] for a in range(4)])
fock_error = abs(d_fock - nonlinear_rate(rho_one, [jump])).max()
assert fock_error < 1e-10

jumps = [random_matrix(4) / 2, random_matrix(4) / 2]
basis = np.linalg.qr(random_matrix(4))[0]
rho0 = basis @ np.diag([0, 0, 1, 1]) @ basis.conj().T
sol = solve_ivp(lambda t, y: nonlinear_rate(y.reshape(4, 4), jumps).ravel(),
                (0, 3), rho0.ravel().astype(complex), rtol=1e-9, atol=1e-11)
occ = np.array([np.linalg.eigvalsh(y.reshape(4, 4)) for y in sol.y.T])
assert occ.min() > -1e-7 and occ.max() < 1 + 1e-7   # integrator accuracy
dilute = 1e-3 * rho0
lin = linear_rate(dilute, jumps)
dilute_error = (np.linalg.norm(nonlinear_rate(dilute, jumps) - lin)
                / np.linalg.norm(lin))
assert dilute_error < 1e-2


# ---------- superoperator on a polar k grid -------------------------------
def superoperator(energies, n_ang, alpha, lam, rate, phonons, beta, cell,
                  secular=False):
    """Generator L[k,a,c,k',b,d] for the 2x2 spin blocks rho_k."""
    k = np.repeat(np.sqrt(energies / B), n_ang)
    kin = np.repeat(energies, n_ang)
    th = np.tile(2 * np.pi * np.arange(n_ang) / n_ang, len(energies))
    nk = len(k)
    u = np.empty((nk, 2, 2), complex)            # helicity eigenvectors
    u[:, 0, 0] = 1j * np.exp(-1j * th) / np.sqrt(2)
    u[:, 0, 1] = -u[:, 0, 0]
    u[:, 1, :] = 1 / np.sqrt(2)
    split = alpha * k[:, None] * np.array([1.0, -1.0])
    level = kin[:, None] + split
    cross = np.outer(k, k) * np.sin(th[None, :] - th[:, None])
    vertex = np.zeros((nk, nk, 2, 2), complex)
    vertex[:, :, 0, 0] = 1 + 1j * lam * cross
    vertex[:, :, 1, 1] = 1 - 1j * lam * cross
    vertex = np.einsum('fam,fiab,ibn->fimn', u.conj(), vertex, u)
    gap = level[:, None, :, None] - level[None, :, None, :]
    masks = [np.ones((2, 2))]
    if secular:                                  # one jump per level pair
        masks = [np.outer(r, c) for r in np.eye(2) for c in np.eye(2)]
    gen = np.zeros((nk, 2, 2, nk, 2, 2), complex)
    loss = np.zeros((nk, 2, 2), complex)
    for shift, weight in phonons:
        x = gap + shift
        g = np.exp(-x**2 / (2 * SMEAR**2)) / (SMEAR * np.sqrt(2 * np.pi))
        amp = np.sqrt(rate * weight * cell / n_ang * g) * np.exp(-beta * x / 4)
        for mask in masks:
            a = np.einsum('fam,fimn,ibn->fiab', u, vertex * amp * mask,
                          u.conj())
            gen += np.einsum('fiab,ficd->facibd', a, a.conj())
            loss += np.einsum('fiab,fiac->ibc', a.conj(), a)
    ham = np.einsum('kam,km,kbm->kab', u, split, u.conj())
    z = -1j * ham - 0.5 * loss
    idx, one = np.arange(nk), np.eye(2)
    gen[idx, :, :, idx, :, :] += (np.einsum('kab,cd->kacbd', z, one)
                                  + np.einsum('ab,kcd->kacbd', one, z.conj()))
    return gen.reshape(4 * nk, 4 * nk)


def lifetime(gen, weight, axis):
    """Integral over time of the normalized total spin along one axis."""
    mat, scale = gen.copy(), abs(gen).max()
    for b, s in enumerate(PAULI):
        right = (weight[:, None, None] * s).ravel()
        left = np.tile(s.T.ravel(), len(weight))
        if b == axis:
            first, probe = right, left
        else:                                    # remove decoupled slow modes
            mat -= scale * np.outer(right, left)
    x = np.linalg.solve(mat, -first)
    return (probe @ x / (probe @ first)).real


W0 = 0.030
NPH = 1 / np.expm1(BETA * W0)
PHONONS = [(W0, NPH + 1), (-W0, NPH)]            # emission, absorption
CELL, NSHELL, NANG = 0.006, 35, 6
energies = CELL * (np.arange(NSHELL) + 0.5)
ALPHA, RATE = 0.0005, 0.0005                     # eV A, eV
kk = np.sqrt(energies / B)
omega = 2 * ALPHA * kk


def shell_rates(beta):
    x = energies[:, None] - energies[None, :]
    return sum(RATE * w * CELL * np.exp(-(x + s)**2 / (2 * SMEAR**2)
               - beta * (x + s) / 2) / (SMEAR * np.sqrt(2 * np.pi))
               for s, w in PHONONS)


W = shell_rates(BETA)
gamma = W.sum(axis=0)
f = np.exp(-BETA * energies)
f /= f.sum()
assert abs(W @ f - gamma * f).max() < 1e-12 * gamma.max()
W_plain = shell_rates(0.0)                       # without thermal factor
master = W_plain - np.diag(W_plain.sum(axis=0))
master[0] = 1.0
f_plain = np.linalg.solve(master, np.eye(NSHELL)[0])
mean_thermal, mean_plain = f @ energies, f_plain @ energies
assert mean_plain > mean_thermal

# positivity and trace of the low-density evolution, strong Rashba term
small = superoperator(energies[:8], NANG, 0.05, LAM, RATE, PHONONS, BETA, CELL)
step = expm(small * 0.5 / RATE)
state = np.zeros((8 * NANG, 2, 2), complex)
state[20] = 0.5 * (PAULI[0] + 0.6 * PAULI[1] + 0.8 * PAULI[3])
lowest = 1.0
for _ in range(6):
    state = (step @ state.ravel()).reshape(-1, 2, 2)
    lowest = min(lowest, np.linalg.eigvalsh(state).min())
    assert close(np.einsum('kaa->', state).real, 1.0, 1e-9)
assert lowest > -1e-12

# ---------- thermal spin relaxation ---------------------------------------
weight = np.repeat(f, NANG) / NANG


def spin_rate(axis, alpha, lam, factor=1.0, secular=False):
    gen = superoperator(energies, NANG, alpha, lam, RATE * factor, PHONONS,
                        BETA, CELL, secular)
    return 1 / lifetime(gen, weight, axis)


dp_z = np.sum(f * omega**2 / gamma)
ey_x = LAM**2 * (kk**2 @ W @ (f * kk**2))
num_dp_z, num_dp_x = spin_rate(3, ALPHA, 0.0), spin_rate(1, ALPHA, 0.0)
num_ey_x = spin_rate(1, 0.0, LAM)
assert close(num_dp_z, dp_z, 0.03)
assert close(num_dp_x, dp_z / 2, 0.03)
assert close(num_ey_x, ey_x, 0.03)

xb = BETA * W0
above = (1 + xb) * np.exp(-xb)
closed_dp_z = (4 * ALPHA**2 * KT / (B * RATE)
               * ((1 - above) / NPH + above / (2 * NPH + 1)))
closed_ey_x = 2 * NPH * RATE * (LAM / B)**2 * (2 * KT**2 + W0 * KT)
assert close(num_dp_z, closed_dp_z, 0.10)        # finite smearing and grid
assert close(num_ey_x, closed_ey_x, 0.10)

scan = []
for factor in (0.5, 1.0, 2.0):
    number = spin_rate(1, ALPHA, LAM, factor)
    formula = dp_z / 2 / factor + ey_x * factor
    assert close(number, formula, 0.05)
    scan.append((factor, number, formula))
num_full_z = spin_rate(3, ALPHA, LAM)

# failure modes: secular jumps, and a window longer than the collision time
num_secular = spin_rate(3, ALPHA, 0.0, secular=True)
secular_formula = 1 / np.sum(f * gamma / (gamma**2 + omega**2))
assert close(num_secular, secular_formula, 0.03)
excess = spin_rate(3, ALPHA, 0.0, 10.0) - dp_z / 10
excess_formula = 10 * np.sum(W * f * (omega[:, None]**2 + omega**2)
                             ) / (8 * SMEAR**2)
assert close(excess, excess_formula, 0.15)

# ---------- one elastic shell ---------------------------------------------
shell = np.array([KT])
k_shell = np.sqrt(KT / B)
om_shell = 2 * ALPHA * k_shell
unit = SMEAR * np.sqrt(2 * np.pi)                # makes the out-rate = rate
flat = np.ones(NANG) / NANG
shell_errors = []
for ratio in (5.0, 0.1):                         # Gamma / Omega
    gam = ratio * om_shell
    gen = superoperator(shell, NANG, ALPHA, 0.0, gam, [(0.0, 1.0)], 0.0, unit)
    dt = 3 * max(1 / gam, gam / om_shell**2) / 60
    prop = expm(gen * dt)
    vec = (flat[:, None, None] * PAULI[3] / 2).ravel()
    probe = np.tile(PAULI[3].ravel(), NANG)
    root = np.sqrt(gam**2 / 4 - om_shell**2 + 0j)
    worst = 0.0
    for n in range(1, 61):
        vec = prop @ vec
        t = n * dt
        exact = np.exp(-gam * t / 2) * (np.cosh(root * t)
                                        + gam / (2 * root) * np.sinh(root * t))
        worst = max(worst, abs(probe @ vec - exact))
    shell_errors.append(worst)
    assert worst < 3e-3
gam = 5 * om_shell
gen = superoperator(shell, NANG, ALPHA, LAM, gam, [(0.0, 1.0)], 0.0, unit)
area = lifetime(gen, flat, 3) * om_shell**2 / gam
phase = LAM * k_shell**2
area_formula = 1 - phase + phase**2 / 2
assert close(area, area_formula, 2e-3)

# ---------- output --------------------------------------------------------
print(f"remote coupling P          {P_REMOTE:.1f} eV A")
print(f"remote distance E0, SO     {E_REMOTE:.1f}, {SO_REMOTE:.1f} eV")
print(f"spin mixing lambda         {LAM:.3f} A^2")
print(f"band curvature B           {B:.3f} eV A^2")
print(f"mass ratio m*/m_e          {FREE / B:.4f}")
print(f"Berry curvature up, down   {berry[1]:.2f}, {berry[-1]:.2f} A^2")
print(f"window: detunings          {detuning[0]:.3f}, {detuning[1]:.3f} eV")
print(f"window: coupling g         {g_test:.1e} eV")
print(f"window: exact rate         {rate_exact:.4e} eV")
print(f"window: Lindblad rate      {rate_lindblad:.4e} eV")
print(f"window: one-sided rate     {rate_onesided:.4e} eV")
print(f"Fock-space closure error   {fock_error:.1e}")
print(f"occupations min, max-1     {occ.min():.1e}, {occ.max() - 1:.1e}")
print(f"dilute deviation at 1e-3   {dilute_error:.2e}")
print(f"lowest eigenvalue, k grid  {lowest:.2e}")
print(f"kT at 300 K                {KT:.5f} eV")
print(f"phonon energy              {W0:.3f} eV")
print(f"phonon number n            {NPH:.4f}")
print(f"rate per phonon factor     {RATE:.1e} eV")
print(f"Rashba alpha               {ALPHA:.1e} eV A")
print(f"smearing, shell spacing    {SMEAR:.3f}, {CELL:.3f} eV")
print(f"shells, angles             {NSHELL}, {NANG}")
print(f"mean energy, thermal jumps {mean_thermal:.5f} eV")
print(f"mean energy, plain jumps   {mean_plain:.5f} eV")
print(f"mean out-rate Gamma        {f @ gamma:.3e} eV")
print(f"k at energy kT             {k_shell:.5f} 1/A")
print(f"Omega at energy kT         {om_shell:.3e} eV")
print(f"DP 1/Tz solve, grid sum    {num_dp_z:.4e}, {dp_z:.4e} eV")
print(f"DP 1/Tz closed form        {closed_dp_z:.4e} eV")
print(f"DP 1/Tx solve              {num_dp_x:.4e} eV")
print(f"EY 1/Tx solve, grid sum    {num_ey_x:.4e}, {ey_x:.4e} eV")
print(f"EY 1/Tx closed form        {closed_ey_x:.4e} eV")
for factor, number, formula in scan:
    print(f"1/Tx at {factor:.1f} x rate: solve, sum "
          f"{number:.4e}, {formula:.4e} eV")
print(f"rate factor of minimum     {np.sqrt(dp_z / 2 / ey_x):.3f}")
print(f"full model 1/Tz            {num_full_z:.4e} eV")
print(f"full model Tx              {HBAR_PS / scan[1][1]:.1f} ps")
print(f"full model Tz              {HBAR_PS / num_full_z:.1f} ps")
print(f"secular 1/Tz solve, sum    {num_secular:.3e}, "
      f"{secular_formula:.3e} eV")
print(f"secular Tz                 {HBAR_PS / num_secular:.2f} ps")
print(f"window excess at 10 x rate {excess:.3e} eV")
print(f"window excess, formula     {excess_formula:.3e} eV")
print(f"shell error, Gamma=5 Omega   {shell_errors[0]:.1e}")
print(f"shell error, Gamma=0.1 Omega {shell_errors[1]:.1e}")
print(f"shell lambda k^2           {phase:.5f}")
print(f"shell Tz Omega^2/Gamma     {area:.5f}")
print(f"same, geometric formula    {area_formula:.5f}")
print("all good")
```

Output:

```
remote coupling P          6.0 eV A
remote distance E0, SO     1.2, 0.6 eV
spin mixing lambda         -44.444 A^2
band curvature B           43.810 eV A^2
mass ratio m*/m_e          0.0870
Berry curvature up, down   88.79, -88.79 A^2
window: detunings          0.006, 0.001 eV
window: coupling g         2.0e-05 eV
window: exact rate         7.2513e-09 eV
window: Lindblad rate      7.2514e-09 eV
window: one-sided rate     -1.3778e-08 eV
Fock-space closure error   5.2e-15
occupations min, max-1     1.9e-17, 2.2e-16
dilute deviation at 1e-3   2.79e-04
lowest eigenvalue, k grid  4.51e-06
kT at 300 K                0.02585 eV
phonon energy              0.030 eV
phonon number n            0.4563
rate per phonon factor     5.0e-04 eV
Rashba alpha               5.0e-04 eV A
smearing, shell spacing    0.004, 0.006 eV
shells, angles             35, 6
mean energy, thermal jumps 0.02591 eV
mean energy, plain jumps   0.02624 eV
mean out-rate Gamma        4.575e-04 eV
k at energy kT             0.02429 1/A
Omega at energy kT         2.429e-05 eV
DP 1/Tz solve, grid sum    1.1888e-06, 1.1850e-06 eV
DP 1/Tz closed form        1.2532e-06 eV
DP 1/Tx solve              5.9379e-07 eV
EY 1/Tx solve, grid sum    9.5028e-07, 9.7290e-07 eV
EY 1/Tx closed form        9.9200e-07 eV
1/Tx at 0.5 x rate: solve, sum 1.6366e-06, 1.6714e-06 eV
1/Tx at 1.0 x rate: solve, sum 1.5392e-06, 1.5654e-06 eV
1/Tx at 2.0 x rate: solve, sum 2.2006e-06, 2.2421e-06 eV
rate factor of minimum     0.780
full model 1/Tz            1.1531e-06 eV
full model Tx              427.6 ps
full model Tz              570.8 ps
secular 1/Tz solve, sum    3.133e-04, 3.133e-04 eV
secular Tz                 2.10 ps
window excess at 10 x rate 6.624e-08 eV
window excess, formula     6.632e-08 eV
shell error, Gamma=5 Omega   7.1e-06
shell error, Gamma=0.1 Omega 6.8e-06
shell lambda k^2           -0.02623
shell Tz Omega^2/Gamma     1.02655
same, geometric formula    1.02657
all good
```
